# Logarithmic divergence of void-nucleation time near the critical stress: verification in Python

```python
"""
Result under test: in a confined line with two blocked ends and a uniform
initial stress, the void-nucleation
time is t_n = tau1*[ln(8/(pi^2 delta)) + R], 0 < R < (pi^2/8-1)*(pi^2 delta/8)^8.
tau1  = L^2/(pi^2 kappa), slowest stress relaxation time
delta = (steady cathode stress - critical stress)/(G L/2)
G     = Z* e rho j/Omega, electromigration stress gradient
kappa = D B Omega/(k T), stress diffusivity
x runs from cathode to anode; tension is positive.
Working units: MPa, micrometre, hour, MA/cm^2. Model inputs are rough, round values.
"""
import numpy as np
import mpmath as mp
from scipy.constants import e, k
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigvalsh

# Inputs for an accelerated interconnect test
temperature = 573.0             # K
length = 50.0                   # um
atomic_volume = 1.2e-29         # m^3
modulus = 20e9                  # Pa, effective confined modulus
diffusivity = 1e-16             # m^2/s, at the initial stress
charge_number = 1.0             # magnitude of effective charge
resistivity = 4e-8              # ohm m
initial_stress = 20.0           # MPa
critical_stress = 120.0         # MPa

kappa_si = diffusivity * modulus * atomic_volume / (k * temperature)
kappa = kappa_si * 1e12 * 3600
tau1 = length**2 / (np.pi**2 * kappa)
gradient_per_current = charge_number * e * resistivity * 1e10 / atomic_volume * 1e-12
needed_rise = critical_stress - initial_stress
critical_current = 2 * needed_rise / (gradient_per_current * length)
stress_coupling = atomic_volume * 1e6 / (k * temperature)  # 1/MPa

cells = 200
step = length / cells
positions = np.linspace(0, length, cells + 1)


def current_for(excess):
    return critical_current * (1 + excess / needed_rise)


def integrate_line(current, levels=(), coupling=0.0, end=25.0, samples=None):
    """Finite-volume evolution; records when cathode stress crosses each level."""
    gradient = gradient_per_current * current

    def rate(time, stress):
        middle = 0.5 * (stress[1:] + stress[:-1])
        mobility = kappa * np.exp(coupling * (middle - initial_stress))
        flux = mobility * (np.diff(stress) / step + gradient)
        change = np.empty_like(stress)
        change[0] = 2 * flux[0] / step
        change[1:-1] = np.diff(flux) / step
        change[-1] = -2 * flux[-1] / step
        return change

    events = []
    for index, level in enumerate(levels):
        def crossing(time, stress, level=level):
            return stress[0] - level
        crossing.terminal = index == len(levels) - 1
        crossing.direction = 1
        events.append(crossing)
    result = solve_ivp(rate, (0, end * tau1), np.full(cells + 1, initial_stress),
                       method="LSODA", rtol=1e-9, atol=1e-9, lband=1, uband=1,
                       events=events or None, t_eval=samples)
    assert result.success
    return result


def nucleation_time(current, coupling=0.0):
    result = integrate_line(current, (critical_stress,), coupling)
    assert len(result.t_events[0]) == 1
    return result.t_events[0][0]


def log_time(excess, half_drop, relaxation=tau1):
    return relaxation * np.log(8 * half_drop / (np.pi**2 * excess))


# Fourier coefficients of the initial departure from the steady profile
for n in range(1, 7):
    coefficient = 2 * quad(lambda y: (y - 0.5) * np.cos(n * np.pi * y), 0, 1)[0]
    expected = -4 / (n * np.pi)**2 if n % 2 else 0.0
    assert abs(coefficient - expected) < 1e-10

# Full stress profile against the series; conservation and location of maximum
current = current_for(30.0)
gradient = gradient_per_current * current
times = tau1 * np.array([0.1, 0.3, 1.0, 2.0, 4.0])
evolution = integrate_line(current, end=4.0, samples=times)
odd = np.arange(1, 200, 2)
profile_error = 0.0
for time, profile in zip(times, evolution.y.T):
    weights = np.exp(-odd**2 * time / tau1) / odd**2
    series = (initial_stress + gradient * (length / 2 - positions)
              - 4 * gradient * length / np.pi**2
              * np.cos(np.pi * np.outer(positions, odd) / length) @ weights)
    profile_error = max(profile_error, np.max(np.abs(profile - series)))
    mean = np.sum(0.5 * (profile[1:] + profile[:-1])) / cells
    assert abs(mean - initial_stress) < 1e-4
    assert np.argmax(profile) == 0 and np.max(np.diff(profile)) < 1e-5
assert profile_error < 0.02      # second-order spatial error, in MPa
assert np.all(np.diff(evolution.y[0]) > 0)

# From a uniform initial stress, a subcritical current approaches its steady
# tension without nucleation
subcritical = integrate_line(0.99 * critical_current, (critical_stress,))
assert len(subcritical.t_events[0]) == 0
assert abs(subcritical.y[0, -1] - initial_stress - 0.99 * needed_rise) < 1e-3

# High-precision roots test the remainder bound and its leading coefficient
mp.mp.dps = 35
remainder_ratios = []
for fraction in (mp.mpf("0.5"), mp.mpf("0.3"), mp.mpf("0.1")):
    q = mp.pi**2 * fraction / 8
    root = mp.findroot(lambda y: sum(mp.exp(-n*n*y)/n**2
                                     for n in range(1, 60, 2)) - q, -mp.log(q))
    remainder = root + mp.log(q)
    assert 0 < remainder < (mp.pi**2 / 8 - 1) * q**8
    remainder_ratios.append(float(remainder / q**8))
assert abs(remainder_ratios[-1] - 1 / 9) < 1e-5

# Nucleation times from direct evolution against the logarithmic law
rows = []
for excess in (100.0, 30.0, 10.0, 3.0, 1.0, 0.3):
    current = current_for(excess)
    half_drop = gradient_per_current * current * length / 2
    fraction = excess / half_drop
    direct = nucleation_time(current)
    logarithmic = log_time(excess, half_drop)
    bound = (np.pi**2 / 8 - 1) * (np.pi**2 * fraction / 8)**8
    difference = (direct - logarithmic) / tau1
    assert -3e-4 < difference < bound + 3e-4  # allowance for the spatial grid
    rows.append((excess, current, fraction, direct, logarithmic))
direct_times = {row[0]: row[3] for row in rows}

# Apparent current exponent, by differencing the direct nucleation times


def exponent_formula(excess):
    fraction = excess / (needed_rise + excess)
    return (1 - fraction) / (fraction * np.log(8 / (np.pi**2 * fraction)))


current = current_for(10.0)
change = 0.003
later = nucleation_time(current * np.exp(-change))
earlier = nucleation_time(current * np.exp(change))
direct_exponent = np.log(later / earlier) / (2 * change)
assert abs(direct_exponent / exponent_formula(10.0) - 1) < 0.005

# Stress-dependent diffusivity: slowest rate by a cosine Galerkin calculation
current = current_for(1.0)
gradient = gradient_per_current * current
steady_cathode = initial_stress + gradient * length / 2
nodes, node_weights = np.polynomial.legendre.leggauss(100)
x = length * (nodes + 1) / 2
weights = length * node_weights / 2
modes = np.arange(1, 16)
slopes = (modes[:, None] * np.pi / length) * np.sin(np.outer(modes, x) * np.pi / length)
variable_kappa = kappa * np.exp(stress_coupling * gradient * (length / 2 - x))
matrix = 2 / length * (slopes * (weights * variable_kappa)) @ slopes.T
modified_tau = 1 / eigvalsh(matrix)[0]
crossings = integrate_line(current, (steady_cathode - 0.3, steady_cathode - 0.03),
                           stress_coupling).t_events
direct_modified_tau = (crossings[1][0] - crossings[0][0]) / np.log(10)
assert abs(direct_modified_tau / modified_tau - 1) < 0.002
coupled_times = {excess: nucleation_time(current_for(excess), stress_coupling)
                 for excess in (10.0, 1.0)}

# Rough sizes of Joule heating in an isolated line and of a one-kelvin oven drift,
# the latter with the effective charge held fixed as the resistivity rises
line_width = 0.1e-6             # m, square cross-section
dielectric_depth = 1e-6         # m
dielectric_conductivity = 0.3  # W/(m K)
activation_energy = 0.9         # eV
expansion_mismatch = 15e-6      # 1/K, linear
resistance_coefficient = 1 / temperature  # 1/K, phonon-dominated estimate
line_power = (current_for(10.0) * 1e10)**2 * resistivity * line_width**2
shape_factor = 2 * np.pi / np.arccosh(dielectric_depth / (line_width / 2))
joule_rise = line_power / (dielectric_conductivity * shape_factor)
thermal_shift = -3 * modulus * expansion_mismatch * 1e-6
diffusion_ratio = np.exp(activation_energy * e / k
                         * (1 / temperature - 1 / (temperature + 1)))
warm_tau = tau1 * (temperature + 1) / temperature / diffusion_ratio
warm_results = []
for excess in (10.0, 1.0):
    half_drop = needed_rise + excess
    drive_shift = resistance_coefficient * half_drop
    warm_excess = excess + thermal_shift + drive_shift
    assert warm_excess > 0
    warm_time = log_time(warm_excess, half_drop + drive_shift, warm_tau)
    warm_results.append((excess, drive_shift, warm_excess, warm_time))

print(f"Temperature: {temperature:.0f} K; line length: {length:.0f} um")
print(f"Atomic volume: {atomic_volume*1e27:.3f} nm^3; modulus: {modulus/1e9:.0f} GPa")
print(f"Atomic diffusivity: {diffusivity*1e4:.1e} cm^2/s")
print(f"Effective charge magnitude: {charge_number:.1f} e")
print(f"Resistivity: {resistivity*1e8:.1f} microohm cm")
print(f"Initial stress: {initial_stress:.0f} MPa; critical: {critical_stress:.0f} MPa")
print(f"Stress diffusivity: {kappa:.3f} um^2/h")
print(f"Relaxation time tau1: {tau1:.3f} h = {tau1*3600:.4g} s")
print(f"Added time per decade, tau1 ln(10): {tau1*np.log(10):.2f} h")
print(f"Gradient at 1 MA/cm^2: {gradient_per_current:.3f} MPa/um")
print(f"Critical current density: {critical_current:.4f} MA/cm^2")
print(f"Critical current-length product: {critical_current*length*100:.0f} A/cm")
print(f"Largest profile difference, evolution vs series: {profile_error:.5f} MPa")
print(f"Subcritical test: current/critical = 0.99, "
      f"final cathode stress {subcritical.y[0,-1]:.3f} MPa")
print("Remainder/q^8 at delta=0.5, 0.3, 0.1: "
      + ", ".join(f"{value:.6f}" for value in remainder_ratios))
print("Excess MPa | current MA/cm^2 | delta | direct time h | log-law time h")
for row in rows:
    print(f"{row[0]:8.1f} | {row[1]:.5f} | {row[2]:.5f} | {row[3]:.3f} | {row[4]:.3f}")
print(f"Current exponent at 10 MPa excess: direct {direct_exponent:.3f}, "
      f"formula {exponent_formula(10.0):.3f}")
print(f"Current exponent at 1 MPa excess, formula: {exponent_formula(1.0):.2f}")
print(f"Omega*(critical-initial stress)/(kT): {stress_coupling*needed_rise:.4f}")
print(f"Stress-dependent D, 1/lambda1: Galerkin {modified_tau:.4f} h, "
      f"evolution {direct_modified_tau:.4f} h")
for excess, value in coupled_times.items():
    print(f"Stress-dependent D, excess {excess:.0f} MPa: time {value:.3f} h, "
          f"change {100*(value/direct_times[excess]-1):+.2f} %")
print(f"Heating inputs: width {line_width*1e9:.0f} nm, depth {dielectric_depth*1e6:.0f} um, "
      f"conductivity {dielectric_conductivity:.1f} W/(m K)")
print(f"Joule temperature rise, isolated line at 10 MPa excess: {joule_rise:.3f} K")
print(f"Drift inputs: activation {activation_energy:.1f} eV, "
      f"expansion mismatch {expansion_mismatch*1e6:.0f} ppm/K")
print(f"Resistivity temperature coefficient: {resistance_coefficient*100:.3f} %/K")
print(f"Diffusivity change for +1 K: {100*(diffusion_ratio-1):+.2f} %")
print(f"Thermal-stress shift for +1 K: {thermal_shift:+.3f} MPa")
for excess, drive_shift, warm_excess, warm_time in warm_results:
    print(f"+1 K at {excess:.0f} MPa excess: drive shift {drive_shift:+.3f} MPa, "
          f"new excess {warm_excess:.3f} MPa, time {warm_time:.2f} h")
print("success")
```

Output:

```
Temperature: 573 K; line length: 50 um
Atomic volume: 0.012 nm^3; modulus: 20 GPa
Atomic diffusivity: 1.0e-12 cm^2/s
Effective charge magnitude: 1.0 e
Resistivity: 4.0 microohm cm
Initial stress: 20 MPa; critical: 120 MPa
Stress diffusivity: 10.921 um^2/h
Relaxation time tau1: 23.193 h = 8.35e+04 s
Added time per decade, tau1 ln(10): 53.40 h
Gradient at 1 MA/cm^2: 5.341 MPa/um
Critical current density: 0.7490 MA/cm^2
Critical current-length product: 3745 A/cm
Largest profile difference, evolution vs series: 0.00456 MPa
Subcritical test: current/critical = 0.99, final cathode stress 119.000 MPa
Remainder/q^8 at delta=0.5, 0.3, 0.1: 0.108991, 0.111074, 0.111111
Excess MPa | current MA/cm^2 | delta | direct time h | log-law time h
   100.0 | 1.49796 | 0.50000 | 11.259 | 11.205
    30.0 | 0.97368 | 0.23077 | 29.139 | 29.138
    10.0 | 0.82388 | 0.09091 | 50.746 | 50.744
     3.0 | 0.77145 | 0.02913 | 77.146 | 77.144
     1.0 | 0.75647 | 0.00990 | 102.172 | 102.169
     0.3 | 0.75123 | 0.00299 | 129.935 | 129.932
Current exponent at 10 MPa excess: direct 4.571, formula 4.571
Current exponent at 1 MPa excess, formula: 22.70
Omega*(critical-initial stress)/(kT): 0.1517
Stress-dependent D, 1/lambda1: Galerkin 23.2526 h, evolution 23.2508 h
Stress-dependent D, excess 10 MPa: time 50.021 h, change -1.43 %
Stress-dependent D, excess 1 MPa: time 101.476 h, change -0.68 %
Heating inputs: width 100 nm, depth 1 um, conductivity 0.3 W/(m K)
Joule temperature rise, isolated line at 10 MPa excess: 0.053 K
Drift inputs: activation 0.9 eV, expansion mismatch 15 ppm/K
Resistivity temperature coefficient: 0.175 %/K
Diffusivity change for +1 K: +3.23 %
Thermal-stress shift for +1 K: -0.900 MPa
+1 K at 10 MPa excess: drive shift +0.192 MPa, new excess 9.292 MPa, time 50.94 h
+1 K at 1 MPa excess: drive shift +0.176 MPa, new excess 0.276 MPa, time 128.14 h
success
```
